\section*{Differential capacitance of a cylindrical domain in a charge-controlled ferroelectric film}

\section*{The system}

A ferroelectric film of thickness $d$ fills the space between two parallel metal electrodes of area $A$. Its polarization is normal to the film and has one of two values, $+P$ or $-P$, with equal bulk energy. The further, linear response of the film is described by a background permittivity $\varepsilon$. The film is polarized $-P$ except in one cylinder of radius $r$, which runs from electrode to electrode and is polarized $+P$. The cylinder wall is thin, has energy $\sigma$ per unit area whatever its orientation, moves freely and does not touch the electrode rim. The voltage $V$ is positive when its field $E=V/d$ favours $+P$.

\section*{(a) Charge and energy}

\textbf{Find the electrode charge and the energy that must be minimized when this charge is held fixed.}

\textit{Solution.} The side wall is parallel to the polarization, so it carries no bound charge. The bound charge at the film surfaces lies directly against metal, which screens it completely in this model. The uniform field $E=V/d$ then satisfies every boundary condition. By Gauss's law the free charge density on the electrode is $\varepsilon E-P$ outside the cylinder and $\varepsilon E+P$ inside it. The total is
\begin{equation}
Q=\varepsilon A\frac{V}{d}-P(A-\pi r^2)+P\pi r^2 .
\end{equation}
It is convenient to count charge from the unreversed film at zero voltage, $q=Q+PA$. With $C_0=\varepsilon A/d$,
\begin{equation}
q=C_0V+2\pi Pr^2 .
\label{charge}
\end{equation}

To find the energy, start with the cylinder present and $V=0$. The two polarities have equal bulk energy, so only the wall counts, and it contributes $2\pi rd\sigma$. Now charge the electrodes with $r$ held fixed. Then $dq=C_0\,dV$, and the source does the work $\int V\,dq=C_0V^2/2$. Expressing $V$ through $q$ gives
\begin{equation}
F(r;q)=2\pi rd\sigma+\frac{(q-2\pi Pr^2)^2}{2C_0}.
\label{energy}
\end{equation}
At fixed $q$ the source does no work, so a stable state is a minimum of $F$ with respect to $r$.

\section*{(b) The voltage set by the wall}

\textbf{Find the equilibrium voltage, and compare it with that of a straight wall.}

\textit{Solution.} Differentiate (\ref{energy}) at fixed $q$ and recognize $(q-2\pi Pr^2)/C_0=V$:
\begin{equation}
\frac{\partial F}{\partial r}=2\pi d\sigma-4\pi PrV .
\label{force}
\end{equation}
Setting this to zero gives
\begin{equation}
V=\frac{\sigma d}{2Pr}.
\label{voltage}
\end{equation}
The tension of a curved wall pulls inward with pressure $\sigma/r$, and the field pushes outward with pressure $2PE$. A larger cylinder has a flatter wall and needs less voltage to hold it open.

A straight wall that crosses the film from rim to rim of a rectangular electrode keeps its length when it moves. Its wall energy does not change, so equilibrium requires $V=0$ at every position. For a wall whose energy does not depend on orientation, curvature is therefore what makes the voltage depend on the reversed area.

\section*{(c) The differential capacitance}

\textbf{Find $dq/dV$ along the equilibrium states and separate the part due to the domain.}

\textit{Solution.} From (\ref{voltage}),
\begin{equation}
\frac{dV}{dr}=-\frac{\sigma d}{2Pr^2},
\qquad
\frac{dr}{dV}=-\frac{2Pr^2}{\sigma d}.
\end{equation}
The domain contributes $2\pi Pr^2$ to the charge (\ref{charge}), so its differential capacitance is
\begin{equation}
C_{\rm dom}=\frac{d(2\pi Pr^2)}{dV}
=4\pi Pr\left(-\frac{2Pr^2}{\sigma d}\right)
=-\frac{8\pi P^2r^3}{\sigma d}.
\label{cdom}
\end{equation}
One factor of $r$ comes from the perimeter that sweeps out charge, and two come from the weak dependence of voltage on radius when $r$ is large. A small wall energy gives a large negative capacitance because the voltage then hardly changes while the charge does.

The terminals do not see $C_{\rm dom}$ alone. The derivative of the whole of (\ref{charge}) is
\begin{equation}
C_{\rm tot}=C_0+C_{\rm dom}=C_0\left(1-\frac{r^3}{r_c^3}\right),
\qquad
r_c^3=\frac{\varepsilon A\sigma}{8\pi P^2}.
\label{ctot}
\end{equation}
The capacitor has a negative differential capacitance only for $r>r_c$.

The sign can also be read from the energy. Let $s=2\pi Pr^2$ be the domain charge. The wall energy is $2\pi rd\sigma=\sigma d\sqrt{2\pi s/P}$. Its first derivative with respect to $s$ is the voltage (\ref{voltage}), and its second derivative is $1/C_{\rm dom}$. A square root is concave, so this second derivative is negative.

\section*{(d) Stability}

\textbf{Which of these states are stable at fixed voltage, and which at fixed charge? When does the domain have less energy than the uniform film with the same charge?}

\textit{Solution.} At fixed voltage the source supplies the energy $Vq$, and the function to minimize is
\begin{equation}
G=F-Vq=2\pi rd\sigma-\tfrac12C_0V^2-2\pi Pr^2V .
\end{equation}
Its second derivative with respect to $r$ is $-4\pi PV<0$. Every equilibrium cylinder is unstable: a slightly larger one grows and a slightly smaller one collapses.

At fixed charge the voltage falls as the domain grows, with $\partial V/\partial r=-4\pi Pr/C_0$. Differentiating (\ref{force}) once more gives
\begin{equation}
\frac{\partial^2F}{\partial r^2}=-4\pi PV+\frac{16\pi^2P^2r^2}{C_0}.
\end{equation}
Insert (\ref{voltage}) in the first term. In the second, use $1/C_0=\sigma d/(8\pi P^2r_c^3)$, which follows from the definition of $r_c$:
\begin{equation}
\frac{\partial^2F}{\partial r^2}=\frac{2\pi\sigma d}{r}\left(\frac{r^3}{r_c^3}-1\right).
\label{stiff}
\end{equation}
This is positive for $r>r_c$, which is the condition for $C_{\rm tot}<0$. Wall tension makes the slope negative, and charge control makes the states on that slope stable against a change of radius.

The equilibrium charge is found from (\ref{charge}) and (\ref{voltage}), with $C_0\sigma d=8\pi P^2r_c^3$:
\begin{equation}
q=2\pi P\left(r^2+\frac{2r_c^3}{r}\right).
\end{equation}
It is smallest at $r=r_c$, where $q=6\pi Pr_c^2$. With less charge no equilibrium cylinder exists.

The uniform film with the same charge has energy $q^2/(2C_0)$. Writing $q=C_0V+2\pi Pr^2$ in both energies,
\begin{align}
F(r)-F(0)&=2\pi rd\sigma+\frac{C_0V^2}{2}-\frac{(C_0V+2\pi Pr^2)^2}{2C_0}\nonumber\\
&=2\pi rd\sigma-2\pi Pr^2V-\frac{2\pi^2P^2r^4}{C_0}\nonumber\\
&=\pi rd\sigma\left(1-\frac{r^3}{4r_c^3}\right).
\end{align}
The last line uses $2\pi Pr^2V=\pi rd\sigma$ and the same expression for $1/C_0$. The domain has the lower energy for $r>4^{1/3}r_c$. Between $r_c$ and $4^{1/3}r_c$ it is a local minimum above the uniform state.

Since $r_c$ grows as $A^{1/3}$, a large electrode needs a large domain before its terminals show a negative slope.

\section*{(e) Other shapes, other domains and stray capacitance}

\textbf{Does the cylinder keep its shape? What changes if the wall energy is anisotropic, if there are two domains, or if the charge control is imperfect?}

\textit{Solution.} Consider only changes of outline that are the same at every depth in the film. Let the outline become $b+a\cos m\theta$ with small $a$ and integer $m\ge1$. Constant area requires $b^2+a^2/2=r^2$, so $b\simeq r-a^2/(4r)$. To second order in $a$ the perimeter is
\begin{equation}
2\pi b+\frac{\pi a^2m^2}{2r}=2\pi r+\frac{\pi a^2(m^2-1)}{2r}.
\end{equation}
Ripples with $m\ge2$ cost energy. The case $m=1$ is a displacement of the whole cylinder and costs nothing while the wall stays clear of the rim. If the wall reaches the rim, part of it disappears and the energy falls, so the stability found here is that of a domain away from the rim.

For an anisotropic wall energy, let a domain of cross-section $S$ have wall energy $wd\sqrt S$, where $w$ depends on the shape of lowest energy. Balancing $V\,d(2PS)$ against the change of wall energy gives $V=wd/(4P\sqrt S)$, and hence
\begin{equation}
C_{\rm dom}=2P\frac{dS}{dV}=-\frac{16P^2S^{3/2}}{wd}.
\end{equation}
The cubic dependence on size survives. A circle has $w=2\sqrt\pi\,\sigma$, which returns (\ref{cdom}). Suppose instead that the walls form a rectangle with face energies $\sigma$ and $3\sigma$. The energy $2(\sigma a+3\sigma S/a)$ per thickness is least at $a=\sqrt{3S}$, so $w=4\sqrt3\,\sigma$. At equal area, $C_{\rm dom}$ is then $2\sqrt\pi/(4\sqrt3)=0.51$ times the value for a circle of wall energy $\sigma$.

Two equal domains can exchange area at fixed total area, which leaves the field energy unchanged. If their radii become $r\sqrt{1\pm\eta}$, the sum of the radii falls from $2r$ to $2r(1-\eta^2/8)$. The wall energy falls too, so one domain grows at the expense of the other. The stable result holds for a single domain.

Finally, let a stray capacitance $C_p$ lie across the film, with the total charge $q+C_pV$ fixed. The force on the wall is still given by (\ref{force}), but a domain charge $ds$ now lowers the voltage by $ds/(C_0+C_p)$. Stability requires
\begin{equation}
\frac{16\pi^2P^2r^2}{C_0+C_p}>\frac{2\pi\sigma d}{r}
\quad\Longrightarrow\quad
C_0+C_p<|C_{\rm dom}|,
\end{equation}
or $C_p<|C_{\rm tot}|$. The same condition holds for a capacitor $C_p$ in series with a source of fixed voltage $U$. There $q$ equals $C_p(U-V)$ plus a constant fixed by the charge on the node between the two capacitors, so $q+C_pV$ is again constant.

\section*{(f) A nanoscale capacitor}

\textbf{Evaluate the results for $P=20~\mu$C/cm$^2$, $\varepsilon=30\,\varepsilon_0$, $\sigma=20$ mJ/m$^2$, $d=10$ nm, a square electrode of side 50 nm, and $r=8$ nm.}

\textit{Solution.} In SI units $P=0.20$ C/m$^2$ and $\sigma=0.020$ J/m$^2$. Then
\begin{align}
V&=\frac{0.020\times10^{-8}}{2\times0.20\times8\times10^{-9}}~\text{V}=62.5~\text{mV},\\
C_{\rm dom}&=-\frac{8\pi(0.20)^2(8\times10^{-9})^3}{0.020\times10^{-8}}~\text{F}=-2.57~\text{fF},\\
C_0&=\frac{30\times8.854\times10^{-12}\times2.5\times10^{-15}}{10^{-8}}~\text{F}=0.066~\text{fF}.
\end{align}
The total is $C_{\rm tot}=-2.51$ fF. The field is 0.0625 MV/cm. From (\ref{ctot}), $r_c=r(C_0/|C_{\rm dom}|)^{1/3}=2.36$ nm, and the domain has less energy than the uniform film above 3.75 nm. The chosen radius satisfies both conditions.

A wall of finite width can be treated without assuming a radius or a tension. In reduced units, take the energy density $(p^2-1)^2/4+|\nabla p|^2/4$ for a polarization $p$, a background permittivity $1/2$, unit thickness and a disc of radius 40. The straight wall is $p=\tanh x$, with half-width 1 and tension $2/3$. Solving the equilibrium equation at fixed charge by Newton's method on a radial grid of spacing 0.1 gives a domain of radius 15.5. Its total capacitance agrees with the thin-wall value to within 1\%. The dielectric part of that value includes the response of $p$ itself, which here equals that of the background. At fixed voltage this solution has one unstable radial mode, and at fixed charge it has none. An 8 nm domain with an assumed wall half-width of 0.5 nm has nearly the same ratio of radius to width, so the correction is similarly small at the low field found above. This double well is not a fitted model of the film. With $\sigma=20$ mJ/m$^2$ and this half-width it would add about $38\,\varepsilon_0$ to the permittivity, which moves $C_{\rm tot}$ from $-2.51$ to about $-2.42$ fF, and its $-P$ state would disappear at about 1.2 MV/cm. Near that field the thin-wall result cannot be relied on.

\section*{(g) Comparison with real hafnia films}

\textbf{Which neglected effects matter most in a ferroelectric hafnium zirconium oxide film?}

\textit{Solution.} The thickness, polarization and permittivity used above are rough typical values for such films. The wall energy is the least certain input, since it differs strongly between types of wall, and $C_{\rm dom}$ is inversely proportional to it. Real films are usually polycrystalline, and a grain boundary can stop a wall; that effect is not estimated here.

Among the effects estimated here, pinning of the wall changes the voltage most. Switching fields are roughly 1 MV/cm, 16 times the tension field found above. Model the pinning as uniform dry friction with threshold field $E_p=1$ MV/cm. A growing domain then obeys $2PE-\sigma/r=2PE_p$, so
\begin{equation}
V=\frac{\sigma d}{2Pr}+E_pd .
\end{equation}
At $r=8$ nm the voltage rises from 0.0625 V to 1.06 V. With constant $P$ and $\varepsilon$ the added term does not depend on $r$, so the slope during steady growth remains $-2.51$ fF. This field is close to the limit of the double well in part (f), however. In such a well the polarization, the permittivity and the wall tension all change with the field, so the value of the slope holds only when they are taken as constant. When the charge is reduced, the wall stays locked until the field has swung by $2E_p$, and meanwhile the film shows the positive capacitance $C_0$. After that the wall moves inward with $2PE-\sigma/r=-2PE_p$, so $V=\sigma d/(2Pr)-E_pd$, and with the same constant parameters the slope at a given radius is the same as during growth. Within this friction model the negative slope therefore appears only while the wall moves, on two separate branches of a hysteretic, dissipative cycle. A small alternating signal about a locked wall would not show it. Friction that varies with position would add its own slope.

Imperfect screening in the electrodes lowers the effective tension. Represent each interface by a capacitance per area $c=\varepsilon_0/\lambda$, with a rough screening length $\lambda=0.01$ nm. The bound charges at the two interfaces are opposite, so a component of wavenumber $k$ has a potential proportional to $\sinh kz$ about the mid-plane. A bound charge $s_k$ then produces the interface potential $s_k/D(k)$, with $D(k)=c+\varepsilon k\coth(kd/2)$. The two interfaces together store $|s_k|^2/D(k)$ per area. A straight wall is a step from $-P$ to $P$, for which $|s_k|^2=4P^2/k^2$. Subtracting the energy of the uniform domains on either side leaves, per wall area,
\begin{equation}
\Delta\sigma=\frac{4P^2}{\pi d}\int_0^\infty\frac{dk}{k^2}
\left[\frac1{D(k)}-\frac1{D(0)}\right],
\qquad D(0)=c+\frac{2\varepsilon}{d}.
\end{equation}
Numerical quadrature gives $\Delta\sigma\simeq-4$ mJ/m$^2$, or 20\% of $\sigma$. Used as a reduced tension in (\ref{cdom}), this alone raises $|C_{\rm dom}|$ by about 25\%. The interfaces also reduce the charge that the polarization induces on the electrodes, by the factor $c/D(0)=0.94$. This factor enters squared, and the net rise is about 11\%. These are estimates of size, because the wall is taken as a sharp step: a rigid $\tanh$ profile of half-width 0.5 nm with unchanged $P$ would change $\Delta\sigma$ to about $-6.6$ mJ/m$^2$ and the net rise to about one third. The screening also leaves a depolarizing field $2P/[dD(0)]\simeq0.43$ MV/cm inside both domains. In the double well of part (f) this field lowers $P$ by about 7\%, and with the profile relaxed the net rise is only about 9\%. The result is also very sensitive to the screening length. At $\lambda=0.05$ nm the effective tension is already negative, and the formulas for a single cylinder held by wall tension no longer apply.

Four further effects are smaller or set limits of use:
\begin{itemize}
\item At 358 K the thermal spread of the radius, $\sqrt{k_BT/(\partial^2F/\partial r^2)}$ with (\ref{stiff}), is 0.03 nm for a change that keeps the outline circular. The ripples of part (e) conserve the area and are softer: each has $\langle a^2\rangle=k_BTr/[\pi\sigma d(m^2-1)]$, and summed over $m\ge2$ they move the local wall position by about 0.2 nm.
\item A rough leakage of $10^{-6}$ A/cm$^2$, taken for fields near 1 MV/cm, carries a charge as large as the reversal charge $2\pi Pr^2=0.080$ fC in about 3 s. At such fields charge control holds only for times much shorter than this. With pinning, the leak removes only $C_0V=0.07$ fC: the voltage falls from 1.06 V to zero, a swing below $2E_pd$, and the wall stays locked. At the much lower field of the unpinned domain this leakage value does not apply.
\item Before reversal, the same charge $q$ produces a field $q/(\varepsilon A)$ of 1.3 MV/cm without pinning and 2.3 MV/cm with it. Both lie below a rough breakdown field of 4 MV/cm. They are computed with the background permittivity alone; the further response of a double well such as that of part (f) would lower them. Where a real film nucleates a domain is outside this model.
\item Without pinning, stability at $r=8$ nm requires a stray capacitance below $|C_{\rm tot}|=2.5$ fF. A contact pad 10 $\mu$m square over 1 $\mu$m of silica already has about 3.5 fF, so ordinary wiring can spoil the charge control.
\end{itemize}
